# Semilocal and exact exchange in the longitudinal polarizability of hydrogen chains: test program

```python
# Result under test: in linear chains (H2)_N (bonds 2 and 3 bohr) in a field (electron
# potential +F z) the response part v_R = v_x - v_S of the exact-exchange potential
# (v_S Slater potential) acquires steps opposing F z; semilocal potentials do not.
# This term carries most of the growth of alpha(LDA)/alpha(KLI) with length, while the
# ground-state potential is the largest single factor of that ratio up to H8.
# phi_i occupied orbitals, n = sum phi_i^2 (one spin), K Fock exchange operator,
# w_ij = <i|v_x - K|j>, KLI: v_R = sum w_ii phi_i^2/n with w_HOMO = 0,
# OEP: KLI plus Gaussian correction solving the projected OEP equation.
# v1 = dv/dF; alpha = alpha0 + sum of c[v1], c[v] = 4 sum_ia z_ia v_ia/(e_a-e_i).
# On the KLI ground state: hole response S (Slater) or LDA kernel, +R if v_R responds;
# f_gs = alpha(LDAx)/alpha[LDA], f_R = alpha[LDA]/alpha[LDA+R],
# f_hole = alpha[LDA+R]/alpha[S+R], f_R' = alpha[S]/alpha[S+R].
# H4: orbitals g,u; lambda = d<u|g(F)>/dF; I = int g^2 u^2/n. Hartree atomic units.
import numpy as np
import sympy as sp
from scipy import constants
from pyscf import gto, scf, dft, cc, ao2mo
from pyscf.dft import libxc, numint
scf.hf.MUTE_CHKFILE = True
FIELD = 2.5e-4

# operator identities behind the exact form of the OEP, on oscillator eigenfunctions
x = sp.symbols('x', real=True)
g_, psi = sp.exp(-x**2/2), sp.sin(x)*sp.exp(-x**2)
u_ = x*g_
lhs = u_*(-psi.diff(x, 2)/2 + (x**2/2 - sp.Rational(3, 2))*psi)
assert sp.simplify(lhs + (u_*psi).diff(x, 2)/2 - (psi*u_.diff(x)).diff(x)) == 0
assert sp.simplify((u_*g_.diff(x)).diff(x) - (g_*u_.diff(x)).diff(x) - 2*g_*u_) == 0

class Chain:
    def __init__(s, units):
        s.N = units
        cen = 5.0*np.arange(units) - 2.5*(units - 1)
        zat = np.sort(np.concatenate([cen - 1, cen + 1]))
        s.mol = mol = gto.M(atom=[('H', (0., 0., float(z))) for z in zat], unit='Bohr',
                            basis='aug-cc-pvdz', verbose=0)
        s.idx = idx = np.array([i for i, l in enumerate(mol.ao_labels())
                                if 'px' not in l and 'py' not in l])
        s.m = m = len(idx)
        ix = np.ix_(idx, idx)
        s.zfull = mol.intor('int1e_r')[2]
        s.S, s.Z = mol.intor('int1e_ovlp')[ix], s.zfull[ix]
        s.h = (mol.intor('int1e_kin') + mol.intor('int1e_nuc'))[ix]
        ev, U = np.linalg.eigh(s.S)
        s.X = U[:, ev > 1e-6]/np.sqrt(ev[ev > 1e-6])
        eri4 = ao2mo.restore(4, mol.intor('int2e', aosym='s8'), mol.nao)
        hi, lo = np.maximum.outer(idx, idx), np.minimum.outer(idx, idx)
        p = (hi*(hi + 1)//2 + lo).ravel()
        s.eJ = eri4[np.ix_(p, p)]
        s.eK = s.eJ.reshape(m, m, m, m).transpose(0, 2, 1, 3).reshape(m*m, m*m)
        nz = int(round((zat[-1] + 9.0)/0.25))
        z = (np.arange(-nz, nz) + 0.5)*0.25
        t, wt = np.polynomial.legendre.leggauss(18)
        t, wt = (t + 1)/2, wt/2
        r = 10*np.expm1(3.5*t)/np.expm1(3.5)
        dr = 35*np.exp(3.5*t)/np.expm1(3.5)*wt
        s.shape = (len(z), len(r))
        zz, rr = np.repeat(z, len(r)), np.tile(r, len(z))
        s.w = np.tile(0.25*2*np.pi*r*dr, len(z))
        xyz = np.ascontiguousarray(np.stack([rr, 0*rr, zz], axis=1))
        s.dao = np.ascontiguousarray(numint.eval_ao(mol, xyz, deriv=1)[:, :, idx])
        s.ao = s.dao[0]
        s.V = np.empty((len(zz), m, m))
        for a in range(0, len(zz), 500):
            blk = mol.intor('int1e_grids', grids=xyz[a:a + 500])
            s.V[a:a + 500] = blk[:, idx][:, :, idx]
        mid = (zat[1:] + zat[:-1])/2
        c = np.concatenate([cen, zat, zat, mid])
        e = np.concatenate([0.05 + 0*cen, 0.12 + 0*zat, 0.4 + 0*zat, 0.4 + 0*mid])
        P = np.add.outer(e, e); mu = np.outer(e, e)/P; R2 = np.subtract.outer(c, c)**2
        G = 2*mu*(3 - 2*mu*R2)*(np.pi/P)**1.5*np.exp(-mu*R2)   # int grad g . grad g'
        d = 1/np.sqrt(np.diag(G))
        ev, U = np.linalg.eigh(G*np.outer(d, d))
        T = d[:, None]*U[:, ev > 1e-7]/np.sqrt(ev[ev > 1e-7])
        s.pot = np.exp(-e*(rr[:, None]**2 + (zz[:, None] - c)**2)) @ T
        D = scf.hf.init_guess_by_minao(mol)[ix]/2
        s.guess = s.h + 2*s.J(D) - s.K(D)
    def J(s, D): return (s.eJ @ D.ravel()).reshape(s.m, s.m)
    def K(s, D): return (s.eK @ D.ravel()).reshape(s.m, s.m)
    def mat(s, v): return s.ao.T @ ((s.w*v)[:, None]*s.ao)
    def odd(s, v): return (v - v.reshape(s.shape)[::-1].ravel())/(2*FIELD)
    def energy(s, D):
        return np.sum(D*(2*s.h + 2*s.J(D) - s.K(D))) + s.mol.energy_nuc()

def v_lda(n): return libxc.eval_xc('lda,', 2*n, spin=0, deriv=1)[1][0]
def hf(ch, e, C, D): return -ch.K(D), {}
def lda(ch, e, C, D):
    n = ((ch.ao @ C[:, :ch.N])**2).sum(1)
    v = v_lda(n)
    return ch.mat(v), dict(n=n, v=v)
def pbe(ch, e, C, D):
    ph = ch.dao @ C[:, :ch.N]
    rho = 4*(ph*ph[0]).sum(2)
    rho[0] /= 2
    vxc = libxc.eval_xc('pbe,pbe', rho, spin=0, deriv=1)[1]
    a = 0.5*(ch.w*vxc[0])[:, None]*ch.ao
    for k in (1, 3):
        a += 2*(ch.w*vxc[1]*rho[k])[:, None]*ch.dao[k]
    M = ch.ao.T @ a
    return M + M.T, {}
def exx(penalty=None, hole='Slater', respond=True, ref=None):
    def model(ch, e, C, D):
        N, w = ch.N, ch.w
        Co = np.ascontiguousarray(C[:, :N])
        ph = ch.ao @ Co
        n = (ph**2).sum(1) + 1e-40
        Vij = np.matmul(Co.T, (ch.V.reshape(-1, ch.m) @ Co).reshape(-1, ch.m, N))
        kph = -np.einsum('gij,gj->gi', Vij, ph)
        vS = (ph*kph).sum(1)/n
        wi = np.zeros(N)
        if N > 1:
            q = ph[:, :-1]**2
            M = q.T @ ((w/n)[:, None]*q)
            b = (w*vS) @ q - w @ (ph*kph)[:, :-1]
            wi[:-1] = np.linalg.solve(np.eye(N - 1) - M, b)
        vR = ph**2 @ wi/n
        if penalty:
            pv = ch.ao @ C[:, N:]
            de = (e[None, N:] - e[:N, None]).ravel()
            res = ((((vS + vR)[:, None]*ph - kph)*w[:, None]).T @ pv).ravel()
            pair = ((ph*w[:, None])[:, :, None]*pv[:, None, :]).reshape(len(w), -1)
            gia = ch.pot.T @ pair
            A = (gia/de) @ gia.T + penalty*np.eye(len(gia))
            vR = vR + ch.pot @ np.linalg.solve(A, -(gia/de) @ res)
        wmat = (ph*w[:, None]).T @ ((vS + vR)[:, None]*ph - kph)
        vh = vS if hole == 'Slater' else ref['vS'] + v_lda(n) - v_lda(ref['n'])
        v = vh + (vR if respond else ref['vR'])
        return ch.mat(v), dict(n=n, vS=vS, vR=vR, wi=wi, wmat=wmat)
    return model

def solve(ch, model, F, start):
    Fin, Fs, Rs = start, [], []
    for it in range(200):
        e, c = np.linalg.eigh(ch.X.T @ Fin @ ch.X)
        C = ch.X @ c
        D = C[:, :ch.N] @ C[:, :ch.N].T
        J = 2*ch.J(D)
        Vx, out = model(ch, e, C, D)
        Fout = ch.h + F*ch.Z + J + Vx
        R = Fout - Fin
        if abs(R).max() < 3e-9:
            out.update(e=e, C=C, D=D, J=J, Vx=Vx, Fock=Fout)
            if F:
                out['alpha'] = -2*np.sum(D*ch.Z)/F
            return out
        if it == 0 and F == 0:
            Fin = Fout
            continue
        Fs, Rs = (Fs + [Fin.ravel()])[-12:], (Rs + [R.ravel()])[-12:]
        f, r = Fs[-1], Rs[-1]
        if len(Fs) > 1:
            dF, dR = np.diff(Fs, axis=0).T, np.diff(Rs, axis=0).T
            nrm = np.linalg.norm(dR, axis=0)
            gam = np.linalg.lstsq(dR/nrm, r, rcond=1e-10)[0]/nrm
            f, r = f - dF @ gam, r - dR @ gam
        Fin = (f + 0.6*r).reshape(ch.m, ch.m)
    raise RuntimeError('no convergence')

def analyse(ch, model, start):
    a = solve(ch, model, 0.0, start)
    b = solve(ch, model, FIELD, a['Fock'] + FIELD*ch.Z)
    N, C, e = ch.N, a['C'], a['e']
    parts = {'z': ch.Z, 'H': (b['J'] - a['J'])/FIELD, 'x': (b['Vx'] - a['Vx'])/FIELD}
    if 'vS' in a:
        parts['S'] = ch.mat(b['vS'] - a['vS'])/FIELD
        parts['R'] = ch.mat(b['vR'] - a['vR'])/FIELD
    zia = 4*(C[:, :N].T @ ch.Z @ C[:, N:])/(e[None, N:] - e[:N, None])
    L = C[:, :N] @ np.linalg.eigh(C[:, :N].T @ ch.Z @ C[:, :N])[1]
    con = {k: np.sum(zia*(C[:, :N].T @ M @ C[:, N:])) for k, M in parts.items()}
    avg = {k: np.diag(L.T @ M @ L) for k, M in parts.items()}
    avg = {k: (v - v[::-1])/2 for k, v in avg.items()}
    return dict(a=a, b=b, parts=parts, con=con, avg=avg, alpha=b['alpha'])

def row(v, d=3): return ' '.join(f'{t:+.{d}f}' for t in v)
print(f'bonds 2 and 3 bohr, aug-cc-pVDZ, field F = {FIELD:.1e} au, OEP penalty 1e-4')
names = ['HF', 'OEP', 'KLI', 'LDAx', 'PBE']
ch, res, switch = {}, {}, {}
for N in (1, 2, 4):
    c = ch[N] = Chain(N)
    r = res[N] = {'HF': analyse(c, hf, c.guess)}
    F0 = r['HF']['a']['Fock']
    r['LDAx'], r['PBE'] = analyse(c, lda, F0), analyse(c, pbe, F0)
    r['KLI'] = analyse(c, exx(), F0)
    k0 = r['KLI']['a']
    r['OEP'] = analyse(c, exx(1e-4), k0['Fock'])
    dn = 2*c.w @ k0['n'] - 2*N
    dx = c.w @ (k0['n']*k0['vS']) + np.sum(k0['D']*c.K(k0['D']))
    assert abs(dn) < 3e-4 and abs(dx) < 3e-4
    for k in names:   # finite-field dipole against the perturbation sum
        q = r[k]['con']
        assert abs(q['z'] + q['H'] + q['x'] - r[k]['alpha']) < 2e-3*r[k]['alpha']
    switch[N] = {(h, on): solve(c, exx(None, h, on, k0), FIELD,
                                k0['Fock'] + FIELD*c.Z)['alpha']
                 for h, on in (('Slater', False), ('LDA', False), ('LDA', True))}
    print(f'H{2*N} alpha (bohr^3): ' + ' '.join(f"{k} {r[k]['alpha']:.2f}" for k in names))
print(f'H8 grid errors: electrons {dn:.1e}, exchange energy {dx:.1e} Ha')
al = {N: {k: res[N][k]['alpha'] for k in names} for N in res}
for k in names[1:]:
    print(f'alpha {k}/HF for H2 H4 H8: ' + row([al[N][k]/al[N]['HF'] for N in al]))
assert abs(al[1]['KLI'] - al[1]['HF']) < 0.03 and abs(al[1]['OEP'] - al[1]['HF']) < 0.03
for k in ('LDAx', 'PBE'):
    assert 1 < al[1][k]/al[1]['HF'] < al[2][k]/al[2]['HF'] < al[4][k]/al[4]['HF']
for N in (2, 4):
    assert 0.99*al[N]['HF'] < al[N]['OEP'] < al[N]['KLI'] < al[N]['PBE']
    assert al[N]['OEP'] < 1.04*al[N]['HF'] and al[N]['KLI'] < al[N]['LDAx']
    E = [ch[N].energy(res[N][k]['a']['D']) for k in names[:3]]
    assert E[0] < E[1] < E[2]
    print(f'H{2*N} energy HF OEP KLI (Ha): ' + row(E, 5))

# full-basis library calculations for H4
c, r = ch[2], res[2]
def with_field(mf, F):
    h = mf.get_hcore() + F*c.zfull
    mf.get_hcore = lambda *a: h
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-6
    return mf
Eh, Ec, Fc = [], [], 4e-3
for F in (0.0, Fc):
    mf = with_field(scf.RHF(c.mol), F); mf.kernel()
    my = cc.CCSD(mf); my.incore_complete = True; my.async_io = False
    my.conv_tol, my.conv_tol_normt = 1e-9, 1e-7
    my.kernel()
    assert mf.converged and my.converged
    Eh.append(mf.e_tot); Ec.append(my.e_tot)
a_hf, a_cc = -2*(Eh[1] - Eh[0])/Fc**2, -2*(Ec[1] - Ec[0])/Fc**2
ks = with_field(dft.RKS(c.mol, xc='pbe,pbe'), 2e-3); ks.grids.level = 2
dm0 = np.zeros((c.mol.nao, c.mol.nao)); dm0[np.ix_(c.idx, c.idx)] = 2*r['PBE']['b']['D']
ks.kernel(dm0)
a_pbe = -np.sum(ks.make_rdm1()*c.zfull)/2e-3
assert abs(Eh[0] - c.energy(r['HF']['a']['D'])) < 1e-6
assert abs(a_hf - al[2]['HF']) < 0.1 and abs(a_pbe - al[2]['PBE']) < 0.2
assert a_cc < a_hf < a_pbe
print(f'H4 pyscf alpha (bohr^3): CCSD {a_cc:.2f} RHF {a_hf:.2f} PBE {a_pbe:.2f}')
A3 = (constants.physical_constants['Bohr radius'][0]*1e10)**3
print(f'H4 alpha (A^3): CCSD {a_cc*A3:.2f} ' + ' '.join(f'{k} {al[2][k]*A3:.2f}' for k in names))

# local kernel against finite-field libxc potential
l0, lF = r['LDAx']['a'], r['LDAx']['b']
n0 = 2*l0['n'] + 1e-40
v1, kn = c.odd(lF['v']), -(3/np.pi)**(1/3)/3*n0**(-2/3)*c.odd(2*lF['n'])
err = np.sqrt((c.w @ (n0*(v1 - kn)**2))/(c.w @ (n0*v1**2)))
assert err < 1e-2
print(f'H4 LDAx: relative rms of v1 - f_x n1 = {err:.1e}')

for N in (1, 2, 4):
    for k in names[1:]:
        if N == 1 and k == 'OEP':
            continue
        q = res[N][k]['con']
        s = f"H{2*N} {k} (bohr^3): alpha0 {q['z']:.2f} c_H {q['H']:+.2f} c_x {q['x']:+.2f}"
        print(s + (f" = c_S {q['S']:+.2f} c_R {q['R']:+.2f}" if 'S' in q else ''))
        if 'S' in q:
            assert q['S'] > 0 and (N == 1 or q['R'] < 0)
        else:
            assert q['x'] > 0

# switching the pieces of the exchange response on the fixed KLI ground state
fgs, fR, fRp, fh, share, growth = {}, {}, {}, {}, {}, {}
for N in (1, 2, 4):
    s = switch[N]
    print(f"H{2*N} KLI ground state alpha (bohr^3): S+R {al[N]['KLI']:.2f} S {s['Slater', False]:.2f}"
          f" LDA+R {s['LDA', True]:.2f} LDA {s['LDA', False]:.2f}")
    fgs[N], fR[N] = al[N]['LDAx']/s['LDA', False], s['LDA', False]/s['LDA', True]
    fh[N], fRp[N] = s['LDA', True]/al[N]['KLI'], s['Slater', False]/al[N]['KLI']
    share[N] = (s['LDA', False] - s['LDA', True])/(al[N]['LDAx'] - al[N]['KLI'])
for N in (1, 2, 4):
    print(f"H{2*N} LDAx/KLI {al[N]['LDAx']/al[N]['KLI']:.3f}: f_gs {fgs[N]:.3f} f_R {fR[N]:.3f}"
          f" f_hole {fh[N]:.3f}; f_gs*f_hole {fgs[N]*fh[N]:.3f} f_R' {fRp[N]:.3f}")
    assert fgs[N] > fR[N] and fh[N] < 1
for N in (2, 4):
    growth[N] = np.log(fR[N])/np.log(al[N]['LDAx']/al[N]['KLI']*al[1]['KLI']/al[1]['LDAx'])
    print(f'H{2*N} share of v_R: in alpha(LDAx)-alpha(KLI) {share[N]:.2f},'
          f' in growth of ln(LDAx/KLI) from H2 {growth[N]:.2f}')
    assert abs(fR[N]/fRp[N] - 1) < 0.03 and growth[N] > 0.5
    assert abs(fgs[N]*fh[N]/(fgs[1]*fh[1]) - 1) < 0.05
assert 1 < fR[2] < fR[4] and 1 < fRp[2] < fRp[4]
assert 0 < share[2] < share[4] < 0.5

for N in (2, 4):
    for k, p in (('KLI', 'z'), ('KLI', 'H'), ('LDAx', 'x'), ('PBE', 'x'), ('KLI', 'S'),
                 ('KLI', 'R'), ('OEP', 'R'), ('OEP', 'x')):
        print(f'H{2*N} unit averages v1 {k} {p} (Ha per au field): ' + row(res[N][k]['avg'][p]))

# two-orbital analysis of H4
def phases(d):
    C0, CF = d['a']['C'].copy(), d['b']['C'][:, :2].copy()
    C0[:, 1] *= np.sign(C0[:, 0] @ c.Z @ C0[:, 1])
    sg = np.sign(np.diag(C0[:, :2].T @ c.S @ CF))
    return C0, CF*sg, sg
K = r['KLI']; C0, CF, _ = phases(K); e = K['a']['e']; wg = K['a']['wi'][0]
fock = np.diag(C0[:, :2].T @ (c.h + K['a']['J'] - c.K(K['a']['D'])) @ C0[:, :2])
dks, dfk = e[1] - e[0], fock[1] - fock[0]
dhf = r['HF']['a']['e'][1] - r['HF']['a']['e'][0]
M = C0.T @ (K['b']['Fock'] - K['a']['Fock']) @ C0/FIELD
lam_fd, lam_pt = C0[:, 1] @ c.S @ CF[:, 0]/FIELD, -M[1, 0]/dks
ph = c.ao @ C0; n = K['a']['n']; g, u = ph[:, 0], ph[:, 1]
first = []
for i in (0, 1):
    den = e[i] - e; den[i] = np.inf
    first.append(ph @ (M[:, i]/den))
vR1 = wg*(2*g*first[0]/n - g*g*2*(g*first[0] + u*first[1])/n**2)
gu = {k: C0[:, 0] @ P @ C0[:, 1] for k, P in K['parts'].items()}
I = c.w @ (g*g*u*u/n)
full, lead = c.w @ (g*u*vR1), 2*lam_pt*wg*I
deff = gu['z'] + gu['H'] + gu['S']
lam_cl = -deff/(dks + 2*I*wg)
print(f'H4 KLI e_g {e[0]:.4f} e_u {e[1]:.4f}; <F>_g {fock[0]:.4f} <F>_u {fock[1]:.4f} (Ha)')
print(f'H4 splitting KS {dks:.4f} Fock {dfk:.4f} HF {dhf:.4f}; w_g {wg:.4f} (Ha)')
print(f'H4 lambda (per au field): finite {lam_fd:.3f} perturbative {lam_pt:.3f} closure {lam_cl:.3f}')
print(f"H4 I {I:.4f}; <g|v1|u>: z {gu['z']:.3f} H {gu['H']:.3f} S {gu['S']:.3f} d_eff {deff:.3f} (bohr)")
print(f"H4 <g|vR1|u> (bohr): finite {gu['R']:.3f} first order {full:.3f} leading {lead:.3f}")
print(f"H4 step of v_R over external drop: KLI {gu['R']/gu['z']:.3f}"
      f" OEP {r['OEP']['avg']['R'][1]/r['OEP']['avg']['z'][1]:.3f}")
O = r['OEP']; C0, CF, sg = phases(O); wm = O['a']['wmat']
print(f"H4 OEP w_g {wm[0, 0] - wm[1, 1]:.4f} Ha, lambda {C0[:, 1] @ c.S @ CF[:, 0]/FIELD:.3f},"
      f" dw_gu/dF {O['b']['wmat'][0, 1]*sg[0]*sg[1]/FIELD:.3f} bohr")
O2 = analyse(c, exx(1e-5), O['a']['Fock'])
print(f"H4 OEP penalty 1e-5: alpha {O2['alpha']:.2f} bohr^3, v_R averages {row(O2['avg']['R'])}")

# staircase against the field for exact exchange, none for semilocal functionals
for N in (2, 4):
    for k in ('KLI', 'OEP'):
        assert np.all(np.diff(res[N][k]['avg']['R']) < 0)
        assert np.all(np.diff(res[N][k]['avg']['x']) < 0)
    for k in ('LDAx', 'PBE'):
        assert res[N][k]['avg']['x'][-1] > 0
for k in ('LDAx', 'PBE'):
    assert abs(res[4][k]['avg']['x'][1]) < abs(res[4]['OEP']['avg']['x'][1])
# two-orbital formulas against finite field and analytic Fock matrix
assert wg > 0 and abs(e[1] - fock[1]) < 3e-4 and abs(wg - (dfk - dks)) < 3e-4
assert abs(dfk - dhf) < 5e-3 and abs(K['b']['wi'][0] - wg) < 1e-3*wg
assert lam_fd < 0 and abs(lam_fd/lam_pt - 1) < 2e-3
assert abs(full/gu['R'] - 1) < 5e-3 and abs(lead/gu['R'] - 1) < 0.3
assert abs(lam_cl/lam_fd - 1) < 0.1
assert wm[0, 0] - wm[1, 1] > 0
assert abs(O2['alpha'] - O['alpha']) < 0.3
assert abs(O2['avg']['R'][1]/O['avg']['R'][1] - 1) < 0.15
print('OK')
```

Printed output:

```
bonds 2 and 3 bohr, aug-cc-pVDZ, field F = 2.5e-04 au, OEP penalty 1e-4
H2 alpha (bohr^3): HF 11.91 OEP 11.91 KLI 11.91 LDAx 13.24 PBE 12.07
H4 alpha (bohr^3): HF 31.97 OEP 32.20 KLI 33.18 LDAx 39.52 PBE 36.09
H8 alpha (bohr^3): HF 82.69 OEP 83.22 KLI 91.07 LDAx 120.70 PBE 108.78
H8 grid errors: electrons -1.3e-05, exchange energy 5.9e-06 Ha
alpha OEP/HF for H2 H4 H8: +1.000 +1.007 +1.006
alpha KLI/HF for H2 H4 H8: +1.000 +1.038 +1.101
alpha LDAx/HF for H2 H4 H8: +1.111 +1.236 +1.460
alpha PBE/HF for H2 H4 H8: +1.013 +1.129 +1.316
H4 energy HF OEP KLI (Ha): -2.17319 -2.17209 -2.17181
H8 energy HF OEP KLI (Ha): -4.34015 -4.33687 -4.33568
H4 pyscf alpha (bohr^3): CCSD 29.71 RHF 31.99 PBE 36.10
H4 alpha (A^3): CCSD 4.40 HF 4.74 OEP 4.77 KLI 4.92 LDAx 5.86 PBE 5.35
H4 LDAx: relative rms of v1 - f_x n1 = 2.1e-06
H2 KLI (bohr^3): alpha0 18.91 c_H -13.98 c_x +6.99 = c_S +6.99 c_R +0.00
H2 LDAx (bohr^3): alpha0 22.68 c_H -14.89 c_x +5.44
H2 PBE (bohr^3): alpha0 20.74 c_H -14.23 c_x +5.56
H4 OEP (bohr^3): alpha0 52.39 c_H -35.61 c_x +15.41 = c_S +18.00 c_R -2.58
H4 KLI (bohr^3): alpha0 55.13 c_H -36.82 c_x +14.87 = c_S +18.24 c_R -3.37
H4 LDAx (bohr^3): alpha0 68.60 c_H -42.85 c_x +13.77
H4 PBE (bohr^3): alpha0 61.94 c_H -40.01 c_x +14.17
H8 OEP (bohr^3): alpha0 131.42 c_H -79.34 c_x +31.14 = c_S +44.89 c_R -13.74
H8 KLI (bohr^3): alpha0 147.31 c_H -85.16 c_x +28.92 = c_S +46.55 c_R -17.64
H8 LDAx (bohr^3): alpha0 194.32 c_H -107.32 c_x +33.69
H8 PBE (bohr^3): alpha0 171.35 c_H -97.64 c_x +35.07
H2 KLI ground state alpha (bohr^3): S+R 11.91 S 11.91 LDA+R 11.07 LDA 11.07
H4 KLI ground state alpha (bohr^3): S+R 33.18 S 35.49 LDA+R 30.54 LDA 32.85
H8 KLI ground state alpha (bohr^3): S+R 91.07 S 104.67 LDA+R 82.51 LDA 95.90
H2 LDAx/KLI 1.111: f_gs 1.195 f_R 1.000 f_hole 0.929; f_gs*f_hole 1.111 f_R' 1.000
H4 LDAx/KLI 1.191: f_gs 1.203 f_R 1.076 f_hole 0.920; f_gs*f_hole 1.107 f_R' 1.070
H8 LDAx/KLI 1.325: f_gs 1.259 f_R 1.162 f_hole 0.906; f_gs*f_hole 1.140 f_R' 1.149
H4 share of v_R: in alpha(LDAx)-alpha(KLI) 0.37, in growth of ln(LDAx/KLI) from H2 1.05
H8 share of v_R: in alpha(LDAx)-alpha(KLI) 0.45, in growth of ln(LDAx/KLI) from H2 0.85
H4 unit averages v1 KLI z (Ha per au field): -2.438 +2.438
H4 unit averages v1 KLI H (Ha per au field): +0.755 -0.755
H4 unit averages v1 LDAx x (Ha per au field): -0.086 +0.086
H4 unit averages v1 PBE x (Ha per au field): -0.083 +0.083
H4 unit averages v1 KLI S (Ha per au field): -0.062 +0.062
H4 unit averages v1 KLI R (Ha per au field): +0.526 -0.526
H4 unit averages v1 OEP R (Ha per au field): +0.743 -0.743
H4 unit averages v1 OEP x (Ha per au field): +0.701 -0.701
H8 unit averages v1 KLI z (Ha per au field): -7.426 -2.489 +2.489 +7.426
H8 unit averages v1 KLI H (Ha per au field): +1.512 +0.463 -0.463 -1.512
H8 unit averages v1 LDAx x (Ha per au field): -0.143 -0.034 +0.034 +0.143
H8 unit averages v1 PBE x (Ha per au field): -0.135 -0.031 +0.031 +0.135
H8 unit averages v1 KLI S (Ha per au field): -0.097 -0.027 +0.027 +0.097
H8 unit averages v1 KLI R (Ha per au field): +1.982 +0.695 -0.695 -1.982
H8 unit averages v1 OEP R (Ha per au field): +2.860 +1.019 -1.019 -2.860
H8 unit averages v1 OEP x (Ha per au field): +2.805 +1.009 -1.009 -2.805
H4 KLI e_g -0.5355 e_u -0.4746; <F>_g -0.5649 <F>_u -0.4746 (Ha)
H4 splitting KS 0.0610 Fock 0.0903 HF 0.0862; w_g 0.0293 (Ha)
H4 lambda (per au field): finite -19.988 perturbative -19.989 closure -19.920
H4 I 0.4539; <g|v1|u>: z 2.438 H -0.755 S 0.062 d_eff 1.745 (bohr)
H4 <g|vR1|u> (bohr): finite -0.526 first order -0.526 leading -0.532
H4 step of v_R over external drop: KLI -0.216 OEP -0.303
H4 OEP w_g 0.0307 Ha, lambda -18.072, dw_gu/dF -0.228 bohr
H4 OEP penalty 1e-5: alpha 32.17 bohr^3, v_R averages +0.754 -0.754
OK
```
